# Why Freezing Calcium 3s and 3p Distorts a Ca–O Bond Energy

**Question.** Calcium's 3s and 3p electrons lie below its 4s valence shell, so it seems natural to treat them as core and to leave them out of a correlated calculation. Why can this damage the energy of a Ca–O bond, and what has the closeness of the Ca 3p and O 2s levels to do with it?

**Answer.** Freezing an orbital means that its electrons keep their Hartree–Fock description: no excitation out of it is allowed. A bond energy survives this if the correlation energy thrown away is the same in the molecule as in the separated atoms. For calcium bound to oxygen, the cancellation can fail in two ways.

First, the surroundings of the 3s,3p shell change when the bond forms, and its correlation energy changes with them. Secondly, the orbitals frozen in the molecule may not be calcium orbitals. A program that freezes the lowest canonical orbitals, meaning the eigenvectors of the Fock matrix, takes whatever mixtures that matrix produces. If Ca 3p and O 2s are close in energy, the mixtures contain both. Part of the oxygen valence shell is then frozen in the molecule, while the free oxygen atom keeps all its valence correlation. Measured against a core that matches the free atom's 3s,3p shell, the molecule is penalized and the bond comes out too weak. Near-degeneracy drives this second error. How the total is divided between the two causes, and in CaO even the sign of the second, depends on how the calcium core is defined in the molecule, as shown below.

**Why Hartree–Fock gives no warning**

Let the occupied orbitals $\phi_i$ be replaced by mixtures $\phi'_j=\sum_i\phi_iU_{ij}$, with $U$ unitary. The Slater determinant changes by

$$\det[\phi'_j(x_k)]=\det[\phi_i(x_k)]\,\det U .$$

Since $|\det U|=1$, the state and its energy are unchanged. Hartree–Fock theory therefore cannot say whether an occupied orbital is "really" Ca 3p or a mixture.

Coupled-cluster theory with single and double excitations (CCSD) shares this indifference if all the mixed orbitals are active, because the excitations out of them are merely recombined among themselves. Freezing breaks it. A rotation between a frozen and an active orbital changes the set of permitted excitations, and hence the energy.

**The error in the bond energy**

Compare closed-shell CaO with the separate ground-state atoms, with fixed nuclei and no relativity, and define

$$D=E(\mathrm{Ca})+E(\mathrm{O})-E(\mathrm{CaO}),$$

so that a larger $D$ is a stronger bond. Ca 1s2s2p and O 1s are frozen throughout. "Active" means that Ca 3s and 3p are correlated, "frozen" that they are not. The correlation lost in a system $X$ is

$$K(X)=E_{\rm frozen}(X)-E_{\rm active}(X).$$

Subtracting the two bond energies, the oxygen atom drops out because it is treated identically in both:

$$D_{\rm frozen}-D_{\rm active}=K(\mathrm{Ca})-K(\mathrm{CaO}).$$

A large $K$ does no harm in itself; a difference between its two values does.

To separate the two causes, one needs a calcium core that is the same object in atom and molecule. CaO has eight outer occupied orbitals $\psi_i$: four of Ca 3s,3p type and four of O 2s,2p type. Let $\chi_k$ be the 3s and three 3p orbitals of the free atom, and form the overlaps $M_{ik}=\langle\psi_i|\chi_k\rangle$. A singular-value decomposition of $M$ gives the four-dimensional part of the occupied space that best matches the atomic core. Call it the local core. The four remaining dimensions are the oxygen valence space. Then

$$D_{\rm can}-D_{\rm active}=\underbrace{(D_{\rm loc}-D_{\rm active})}_{\text{missing core correlation}}+\underbrace{(D_{\rm can}-D_{\rm loc})}_{\text{orbital mixing}},$$

where "can" and "loc" say which core is frozen in CaO. Another way of localizing the core shifts the division between the brackets, but not their sum. The shift can be large. For CaO at the MP2 level in the def2-TZVPP basis, the second bracket is −0.21 eV with the core defined here, +0.10 eV if the core is taken from eigenvectors of the position along the bond, about +0.2 eV if the oxygen valence space is fitted first to the free oxygen atom, and −0.10 eV if the projected atomic Ca core and O valence orbitals are orthogonalized symmetrically. Everything said below about the mixing term refers to the projected atomic core.

**How much oxygen is frozen**

Diagonalize the Fock matrix separately inside the local core and inside the oxygen valence space. What remains is coupling between the two. Keep the pair of interest: the 3p orbital $p$ along the bond, at energy $\varepsilon_p$, and the O 2s orbital $s$, at $\varepsilon_s$. They are orthogonal. With $\Delta=\varepsilon_s-\varepsilon_p$ and coupling $V=\langle p|F|s\rangle$, measure energy from $\varepsilon_p$:

$$\begin{pmatrix}0&V\\V&\Delta\end{pmatrix}\begin{pmatrix}c_p\\c_s\end{pmatrix}=x\begin{pmatrix}c_p\\c_s\end{pmatrix}.$$

The determinant condition is $x^2-\Delta x-V^2=0$. Its lower root is

$$x=\tfrac12(\Delta-R),\qquad R=\sqrt{\Delta^2+4V^2}.$$

The first row gives $c_s/c_p=x/V$. The O 2s weight in the lower orbital, which is the one frozen, is therefore

$$w=\frac{c_s^2}{c_p^2+c_s^2}=\frac{x^2}{V^2+x^2}.$$

The determinant condition also says $V^2=x^2-\Delta x$, so that

$$w=\frac{x^2}{2x^2-\Delta x}=\frac{x}{2x-\Delta}=\frac{(\Delta-R)/2}{-R}=\frac12\left(1-\frac{\Delta}{\sqrt{\Delta^2+4V^2}}\right).$$

For a wide gap, $\Delta\gg 2|V|$, the expansion $\Delta/R\approx1-2V^2/\Delta^2$ gives $w\approx V^2/\Delta^2$, and the contamination is small. At $\Delta=0$ the weight is one half, however weak the coupling, provided it is not zero. If $\Delta$ is negative, $w$ exceeds one half: the orbital frozen as "calcium core" is then mostly O 2s.

**What the mixing costs**

Second-order perturbation theory (MP2) shows how the weight becomes an energy. For real orbitals, the contribution of occupied orbitals $i,j$ is

$$e_{ij}=\sum_{ab}\frac{(ia|jb)\,[2(ia|jb)-(ib|ja)]}{\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b},$$

where $a,b$ are empty orbitals. It is never positive when the empty levels lie above the occupied ones. The denominators are then negative, and with $g=(ia|jb)$ and $h=(ib|ja)$ the terms $a,b$ and $b,a$ have the combined numerator $g(2g-h)+h(2h-g)=2(g^2+h^2-gh)\ge0$; a term with $a=b$ has numerator $g^2$. When the lower mixture is frozen, the orbital left active is $u=\cos\theta\,s-\sin\theta\,p$, with $\sin^2\theta=w$. Each integral is linear in $u$:

$$(ua|jb)=\cos\theta\,(sa|jb)-\sin\theta\,(pa|jb).$$

Insert this for another active orbital $j$ and, for this estimate, hold the denominators fixed. The products give

$$e_{uj}=(1-w)\,e_{sj}+w\,e_{pj}-2\sin\theta\cos\theta\,x_j,$$

where $x_j$ is the cross term, with one factor from $s$ and one from $p$. The change caused by mixing is

$$e_{uj}-e_{sj}=w\,(e_{pj}-e_{sj})-2\sin\theta\cos\theta\,x_j .$$

If $j$ is an O 2p orbital, $s$ sits on the same atom as $j$ and $p$ on the neighbour, so one expects $|e_{sj}|>|e_{pj}|$. The first term is then positive: energy is lost. A rough scale for the whole loss is $w$ times the correlation energy involving O 2s. This is not a precise law, because the cross terms, the changed denominators and the pair with both electrons in $u$ all correct it.

**Numbers for CaO**

The bond length is held at a round 0.182 nm. Bond energies are from CCSD(T), which is CCSD with a perturbative estimate of triple excitations, in the def2-TZVPP basis.

In the free atoms, the Hartree–Fock levels are −36.5 eV for Ca 3p and −33.9 eV for O 2s (averaged over the two spins), a gap of 2.6 eV. The molecule is governed by different levels. There the local Ca 3p orbital along the bond lies at −34.0 eV and O 2s at −27.1 eV. Both have risen, O 2s by more. The gap is now $\Delta=6.82$ eV and the coupling is $V=2.47$ eV (magnitude), so

$$w=\frac12\left(1-\frac{6.82}{\sqrt{6.82^2+4(2.47)^2}}\right)\approx0.095 .$$

The total O 2s weight found in the four canonical orbitals actually frozen is 0.093, so the two-orbital picture captures the contamination well here. The wide-gap form would give $V^2/\Delta^2\approx0.13$, which is too large because $2V$ is not small beside $\Delta$.

The smallest singular value of $M$ is 0.998, so the free atom's 3s,3p shell fits almost entirely inside the occupied space of the molecule. This makes the projected core a natural choice but not the only one, and $\Delta$, $V$ and $w$ depend on it: localizing by position along the bond gives $\Delta=3.5$ eV, $V=3.6$ eV and an O 2s weight of 0.21, where the two-orbital formula would give 0.28. With that core the weight is larger, yet the MP2 mixing term is positive, so a weight says nothing about the loss until the core is specified.

The correlation energies lost by freezing are:

- Ca atom: 5.387 eV
- CaO, local core: 5.344 eV
- CaO, canonical core: 5.579 eV

The missing core correlation changes the bond energy by $5.387-5.344=+0.043$ eV. Orbital mixing changes it by $5.344-5.579=-0.235$ eV. Together they give −0.192 eV, or −18.5 kJ/mol. The bond energy falls from 3.20 eV (309 kJ/mol) with 3s and 3p active to 3.01 eV (290 kJ/mol) with the canonical core frozen. With the local core frozen it is 3.24 eV (313 kJ/mol).

In this basis the loss is about 6% of the bond energy; larger basis sets increase it at the MP2 level, as shown below. It also depends on the bond length: at 0.192 nm, $V$ falls to 1.9 eV, $w$ to 0.05 and the MP2 mixing term from −0.21 to −0.12 eV, while the total MP2 error moves from −0.02 to +0.11 eV. Whether that is bad depends on the purpose: it is serious if reaction energies are wanted to a few kJ/mol, and tolerable for a crude ranking of strong and weak bonds.

The estimate of the mixing cost can be followed too. At the MP2 level, the correlation involving O 2s is 2.40 eV, and $0.095\times2.40\approx0.23$ eV. Direct MP2 evaluation gives 0.19 eV for the two-orbital mixing alone and 0.21 eV for the full canonical mixing.

**Closing the gap deliberately**

The role of near-degeneracy can be isolated by a calculation that nature does not offer. Keep the molecule, its determinant, its integrals and the coupling $V$ fixed, and alter only the value of $\Delta$ used to choose which mixture of $p$ and $s$ is frozen. The MP2 energy lost, relative to freezing the local core, is:

- $\Delta=20$ eV: $w=0.015$, loss 0.02 eV
- $\Delta=10$ eV: $w=0.052$, loss 0.10 eV
- $\Delta=5$ eV: $w=0.144$, loss 0.29 eV
- $\Delta=2$ eV: $w=0.312$, loss 0.61 eV
- $\Delta=0$: $w=0.500$, loss 0.94 eV

Nothing but the identity of the frozen orbital has changed along this list, so the growing loss is due to the mixing. The free-atom gap of 2.6 eV falls between the third and fourth entries and would suggest a loss well above the 0.19 eV found at the molecular gap. The atomic levels warn of the danger; for the projected atomic core, the molecular gap and coupling set its approximate size.

**How far the numbers can be trusted**

The core-correlation term is not settled in size or in sign. Giving the calcium atom the oxygen basis functions as well, a counterpoise correction, raises $K(\mathrm{Ca})$ by 0.042 eV. That would double the term to about 0.085 eV and reduce the total error to about −0.15 eV. Enlarging the basis works the other way and more strongly. At the MP2 level, going from def2-TZVPP to def2-QZVPP moves the core term from +0.19 to −0.10 eV and the total error from −0.02 to −0.34 eV, while $K(\mathrm{Ca})$ grows from 5.0 to 6.0 eV; cc-pCVTZ on calcium with cc-pVTZ on oxygen gives +0.03 and −0.17 eV. The values +0.043 and −0.192 eV are therefore not converged: the MP2 step from triple to quadruple zeta moves such values by about 0.3 eV toward a larger loss, which gives the scale of the uncertainty but is not a bound on it. The mixing term contains no atomic energy and is untouched by this correction, but it does depend on the basis: it is −0.14 eV in the smaller def2-SVP set. Its sign is the same in both sets, and at the MP2 level it stays between −0.19 and −0.24 eV in the triple- and quadruple-zeta sets named above; its converged CCSD(T) size is not known.

The bond energy itself is less certain than the frozen-core error. It rises by 0.40 eV from def2-SVP to def2-TZVPP, and triple excitations supply 0.41 eV of it. The $T_1$ diagnostic, a measure of the size of the single excitations, is 0.053, large enough to cast doubt on a description built on one determinant. The measured bond energy of CaO is roughly 4 eV, well above the 3.2 eV computed here. Correlating 3s and 3p therefore removes one identifiable error without making the result accurate.

In larger calcium compounds with oxygen-bearing ligands, the O 2s levels and couplings can differ from those of this diatomic. The 18.5 kJ/mol should not be carried over to them as a correction. What carries over is the procedure: project the free atom's 3s,3p shell into the occupied space, then find $\Delta$, $V$ and the oxygen weight of the frozen orbitals for the molecule at hand.

The direct remedy is to correlate Ca 3s and 3p in both the molecule and the atom, with a basis flexible enough to describe that shell. If this costs too much, freezing the projected atomic core removes the mixing error as defined here but leaves the missing core correlation. The outcome depends on the core and on the method. For CaO in def2-TZVPP, the CCSD(T) frozen-core error is +0.04 eV with the projected core, −0.19 eV with the canonical one and −0.23 eV with a core localized by position along the bond. At the MP2 level the same three give +0.19, −0.02 and −0.12 eV, so there the projected core is the worst of them. Freezing by energy order alone avoids the mixing error, though not the missing core correlation, when the frozen orbitals have negligible oxygen valence weight. In CaO that weight is not negligible.
